# Magnetic field and proximity exchange field for exciton valley splitting: a program that tests the result

```python
"""Valley splitting of the bright A exciton in a monolayer semiconductor.
Result under test: D = E(sigma+) - E(sigma-) = g muB B + 2 (Xc - Xv) m cos(tilt)
to leading order in exchange / spin-orbit splitting, with g = -4 + 2 (oc - ov).
Without the magnet, |D| = 1 meV needs B = 1 meV / (|g| muB).
B: field along the layer normal; Xc, Xv: exchange shift of a spin-up electron
in the conduction and valence band; m: reduced magnetization; tilt: its angle
from the normal; oc, ov: intercell orbital shifts in units of muB B.
Energies in meV and fields in T unless a name says otherwise."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

MU_B = const.physical_constants['Bohr magneton in eV/T'][0] * 1e3
G_SPIN = abs(const.physical_constants['electron g factor'][0])
HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
K_B = const.k / const.e * 1e3                              # meV/K

# Illustrative values for WSe2 on a layered ferromagnetic insulator
SOC_C, SOC_V = 40.0, 450.0       # spin-orbit splittings
GAP_A = 1600.0                   # band gap between the bright-exciton bands
VELOCITY = 0.39                  # interband coupling, eV nm
X_C, X_V = -2.5, -1.0            # exchange shifts of spin-up electrons
T_CURIE, SPIN = 60.0, 1.5        # K, spin of the magnetic ion
LINEWIDTH = 5.0                  # full width at half maximum
RADIUS_NM, MASS_RED = 1.7, 0.2   # rms exciton radius, reduced mass / m0
TARGET = 1.0

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2)
P_C, P_V = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])


# --- Intercell orbital shifts from the Bloch states of the two-band model
def dirac(qx, qy, tau):
    return VELOCITY * (tau * qx * SX + qy * SY) + GAP_A / 2000 * SZ


def orbital_shift(band, qx, qy, tau):
    """Energy shift / (muB B) of band 0 (valence) or 1 (conduction)."""
    step = 1e-3
    dhx = (dirac(qx + step, qy, tau) - dirac(qx - step, qy, tau)) / (2 * step)
    dhy = (dirac(qx, qy + step, tau) - dirac(qx, qy - step, tau)) / (2 * step)
    energy, vec = np.linalg.eigh(dirac(qx, qy, tau))
    n, other = vec[:, band], vec[:, 1 - band]
    term = (n.conj() @ dhx @ other) * (other.conj() @ dhy @ n)
    return -2 * term.imag / (energy[1 - band] - energy[band]) / HBAR2_M0


dq = 0.01
edge = [np.linalg.eigvalsh(dirac(q, 0, 1))[1] for q in (-dq, 0, dq)]
inverse_mass = (edge[0] - 2 * edge[1] + edge[2]) / dq**2 / HBAR2_M0
orb = orbital_shift(1, 0, 0, 1)
assert abs(orb / inverse_mass - 1) < 1e-3          # finite-difference error
for q in (0.0, 0.3, 0.8):
    for tau in (1, -1):
        oc, ov = (orbital_shift(b, q, 0.2, tau) for b in (1, 0))
        assert abs(oc - ov) < 1e-9 and oc * tau > 0


# --- Optical lines from diagonalization of the four-band Hamiltonian
def hamiltonian(tau, field, xc, xv, tilt, oc, ov):
    centre = GAP_A - SOC_C / 2 + SOC_V / 2
    h = np.kron(centre * P_C, ONE).astype(complex)
    h += tau / 2 * np.kron(SOC_C * P_C + SOC_V * P_V, SZ)
    h += MU_B * field * G_SPIN / 2 * np.kron(ONE, SZ)
    h += MU_B * field * tau * np.kron(oc * P_C + (2 + ov) * P_V, ONE)
    direction = np.cos(tilt) * SZ + np.sin(tilt) * SX
    return h + np.kron(xc * P_C + xv * P_V, direction)


def bright_line(helicity, *args):
    """Energy and valley of the strongest line from the valence-band tops."""
    found = []
    for tau in (1, -1):
        energy, vec = np.linalg.eigh(hamiltonian(tau, *args))
        dipole = np.kron(tau * SX + 1j * helicity * SY, ONE)
        for upper in (2, 3):
            strength = abs(vec[:, upper].conj() @ dipole @ vec[:, 1])**2
            found.append((strength, energy[upper] - energy[1], tau))
    return max(found)[1:]


def splitting(field=0.0, xc=0.0, xv=0.0, tilt=0.0, oc=orb, ov=orb):
    args = (field, xc, xv, tilt, oc, ov)
    return bright_line(1, *args)[0] - bright_line(-1, *args)[0]


zero = (0.0, 0.0, 0.0, 0.0, orb, orb)
assert bright_line(1, *zero)[1] == 1 and bright_line(-1, *zero)[1] == -1
assert abs(splitting()) < 1e-8
g_x = splitting(field=1.0) / MU_B
assert abs(g_x + 4) < 1e-6
b_need = TARGET / (4 * MU_B)
b_root = brentq(lambda b: abs(splitting(field=b)) - TARGET, 0.1, 30)
assert abs(b_root - b_need) < 1e-6

mismatch = 0.1 * orb
g_weak = -4 + 2 * mismatch
g_strong = -4 - 2 * mismatch
assert abs(splitting(1.0, oc=orb + mismatch) / MU_B - g_weak) < 1e-6
assert abs(splitting(1.0, oc=orb - mismatch) / MU_B - g_strong) < 1e-6

# --- Proximity exchange
d_ex = 2 * (X_C - X_V)
assert abs(splitting(xc=X_C, xv=X_V) - d_ex) < 1e-8
assert abs(splitting(xc=X_C, xv=X_C)) < 1e-8       # equal exchange, no tilt: bright lines coincide
b_eq = d_ex / (-4 * MU_B)
assert abs(splitting(field=b_eq) - splitting(xc=X_C, xv=X_V)) < 1e-8
spin_field_c = X_C / (G_SPIN / 2 * MU_B)
spin_field_v = X_V / (G_SPIN / 2 * MU_B)
d_parallel = splitting(1.0, X_C, X_V)
d_reversed = splitting(1.0, -X_C, -X_V)
assert abs(d_parallel - (-4 * MU_B + d_ex)) < 1e-8
assert abs(d_reversed - (-4 * MU_B - d_ex)) < 1e-8

# Tilt: the leftover is of third order in exchange / spin-orbit splitting
third_order = abs(X_C)**3 / (SOC_C / 2)**2
for angle in np.radians([20, 40, 60, 80]):
    left = splitting(xc=X_C, xv=X_V, tilt=angle) - d_ex * np.cos(angle)
    assert abs(left) < third_order
d_tilt60 = splitting(xc=X_C, xv=X_V, tilt=np.pi / 3)
d_inplane = splitting(xc=X_C, xv=X_V, tilt=np.pi / 2)
assert abs(d_inplane) < 1e-8

# --- Mean-field magnetization of the ferromagnet
LEVELS = np.arange(-SPIN, SPIN + 1) / SPIN
COUPLING = 3 * SPIN / (SPIN + 1) * T_CURIE         # molecular field in K


def thermal_mean(m, temp):
    weight = np.exp(COUPLING * m * LEVELS / temp)
    return (weight @ LEVELS) / weight.sum()


def magnetization(temp):
    return brentq(lambda m: thermal_mean(m, temp) - m, 1e-3, 1.0)


def free_energy(m, temp):
    return (COUPLING * m * m / 2
            - temp * np.log(np.exp(COUPLING * m * LEVELS / temp).sum()))


def free_minimum(temp):
    return minimize_scalar(free_energy, bounds=(0, 1.2), args=(temp,),
                           method='bounded', options={'xatol': 1e-9}).x


TEMPS = (5.0, 30.0, 50.0)
m_of_t = [magnetization(t) for t in TEMPS]
for t, m in zip(TEMPS, m_of_t):
    assert abs(free_minimum(t) - m) < 1e-4         # flat minimum, rounding
assert free_minimum(0.99 * T_CURIE) > 0.05
assert free_minimum(1.01 * T_CURIE) < 0.01
m_target = TARGET / abs(d_ex)
t_target = brentq(lambda t: thermal_mean(m_target, t) - m_target, 5, T_CURIE)
assert abs(free_minimum(t_target) - m_target) < 1e-3

# --- Resolution of two equal Lorentzian lines
resolve = LINEWIDTH / np.sqrt(3)


def count_maxima(distance):
    x = np.linspace(-10, 10, 4001)
    half = LINEWIDTH / 2
    y = sum(1 / ((x - s * distance / 2)**2 + half**2) for s in (1, -1))
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


assert count_maxima(0.97 * resolve) == 1 and count_maxima(1.03 * resolve) == 2

# --- Diamagnetic shift: test on a charged planar oscillator (unit constants)
size = 12
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
pos, mom = (lower + lower.T) / np.sqrt(2), (lower - lower.T) / (1j * np.sqrt(2))
unit = np.eye(size)
x_op, y_op = np.kron(pos, unit), np.kron(unit, pos)
px_op, py_op = np.kron(mom, unit), np.kron(unit, mom)
r2_op = x_op @ x_op + y_op @ y_op


def oscillator(b):
    kx, ky = px_op - b * y_op / 2, py_op + b * x_op / 2
    return np.linalg.eigh((kx @ kx + ky @ ky + r2_op) / 2)


e_zero, v_zero = oscillator(0.0)
mean_r2 = (v_zero[:, 0].conj() @ r2_op @ v_zero[:, 0]).real
shift = oscillator(0.1)[0][0] - e_zero[0]
assert abs(shift / (0.1**2 * mean_r2 / 8) - 1) < 2e-3   # next order in b^2
diamagnetic = (const.e * b_need**2 * (RADIUS_NM * 1e-9)**2
               / (8 * MASS_RED * const.m_e)) * 1e3

# --- Output
print(f"Bohr magneton: {MU_B:.5f} meV/T")
print(f"Free-electron spin g-factor (size): {G_SPIN:.4f}")
print(f"Spin-orbit splitting, conduction band: {SOC_C:.0f} meV")
print(f"Spin-orbit splitting, valence band: {SOC_V:.0f} meV")
print(f"Gap between bright-exciton bands: {GAP_A/1000:.2f} eV")
print(f"Interband coupling: {VELOCITY:.2f} eV nm")
print(f"Band mass m*/m0 from curvature: {1/inverse_mass:.3f}")
print(f"Intercell orbital shift, each band at K: {orb:.3f} muB B")
print(f"Exciton g-factor in this model, with oc = ov: {g_x:.3f}")
print(f"Splitting at 1 T, no magnet: {splitting(1.0):.4f} meV")
print(f"Field for 1 meV splitting: {b_need:.3f} T")
print(f"g if conduction orbital shift is 10% larger: {g_weak:.2f}")
print(f"  field for 1 meV then: {TARGET/abs(g_weak)/MU_B:.2f} T")
print(f"g if conduction orbital shift is 10% smaller: {g_strong:.2f}")
print(f"  field for 1 meV then: {TARGET/abs(g_strong)/MU_B:.2f} T")
print(f"Exchange shift Xc (spin up): {X_C:.1f} meV")
print(f"Exchange shift Xv (spin up): {X_V:.1f} meV")
print(f"Exciton exchange splitting, full m: {d_ex:.2f} meV")
print(f"Exciton-equivalent exchange field: {b_eq:.2f} T")
print(f"Equivalent field / field for 1 meV: {b_eq/b_need:.2f}")
print(f"Spin field of conduction band alone: {spin_field_c:.1f} T")
print(f"Spin field of valence band alone: {spin_field_v:.1f} T")
print(f"Bright-exciton splitting if Xv = Xc, no tilt: {abs(splitting(0, X_C, X_C)):.3f} meV")
print(f"Splitting at 1 T, magnetization along B: {d_parallel:.3f} meV")
print(f"Splitting at 1 T, magnetization reversed: {d_reversed:.3f} meV")
print(f"Exchange splitting, tilt 60 deg, diagonalized: {d_tilt60:.3f} meV")
print(f"  leading-order cosine rule: {d_ex*np.cos(np.pi/3):.3f} meV")
print(f"Exchange splitting, in-plane (size): {abs(d_inplane):.3f} meV")
print(f"Curie temperature: {T_CURIE:.0f} K, ion spin: {SPIN:.1f}")
for t, m in zip(TEMPS, m_of_t):
    print(f"At {t:.0f} K: m = {m:.3f}, exchange splitting {d_ex*m:.2f} meV")
print(f"Reduced magnetization for 1 meV: {m_target:.3f}")
print(f"Temperature where exchange gives 1 meV: {t_target:.1f} K")
print(f"Thermal energy at 5 K: {K_B*5:.3f} meV")
print(f"Linewidth (full width at half maximum): {LINEWIDTH:.1f} meV")
print(f"Smallest splitting with two maxima: {resolve:.2f} meV")
print(f"Exciton rms radius: {RADIUS_NM:.1f} nm")
print(f"Exciton reduced mass: {MASS_RED:.2f} m0")
print(f"Common diamagnetic shift at that field: {diamagnetic*1e3:.2f} ueV")
print("OK")
```

Output:

```
Bohr magneton: 0.05788 meV/T
Free-electron spin g-factor (size): 2.0023
Spin-orbit splitting, conduction band: 40 meV
Spin-orbit splitting, valence band: 450 meV
Gap between bright-exciton bands: 1.60 eV
Interband coupling: 0.39 eV nm
Band mass m*/m0 from curvature: 0.401
Intercell orbital shift, each band at K: 2.495 muB B
Exciton g-factor in this model, with oc = ov: -4.000
Splitting at 1 T, no magnet: -0.2315 meV
Field for 1 meV splitting: 4.319 T
g if conduction orbital shift is 10% larger: -3.50
  field for 1 meV then: 4.93 T
g if conduction orbital shift is 10% smaller: -4.50
  field for 1 meV then: 3.84 T
Exchange shift Xc (spin up): -2.5 meV
Exchange shift Xv (spin up): -1.0 meV
Exciton exchange splitting, full m: -3.00 meV
Exciton-equivalent exchange field: 12.96 T
Equivalent field / field for 1 meV: 3.00
Spin field of conduction band alone: -43.1 T
Spin field of valence band alone: -17.3 T
Bright-exciton splitting if Xv = Xc, no tilt: 0.000 meV
Splitting at 1 T, magnetization along B: -3.232 meV
Splitting at 1 T, magnetization reversed: 2.768 meV
Exchange splitting, tilt 60 deg, diagonalized: -1.485 meV
  leading-order cosine rule: -1.500 meV
Exchange splitting, in-plane (size): 0.000 meV
Curie temperature: 60 K, ion spin: 1.5
At 5 K: m = 1.000, exchange splitting -3.00 meV
At 30 K: m = 0.918, exchange splitting -2.75 meV
At 50 K: m = 0.604, exchange splitting -1.81 meV
Reduced magnetization for 1 meV: 0.333
Temperature where exchange gives 1 meV: 57.2 K
Thermal energy at 5 K: 0.431 meV
Linewidth (full width at half maximum): 5.0 meV
Smallest splitting with two maxima: 2.89 meV
Exciton rms radius: 1.7 nm
Exciton reduced mass: 0.20 m0
Common diamagnetic shift at that field: 5.93 ueV
OK
```
